# Hong-Ou-Mandel Interference of Two Identical Photons at a Balanced Coupler

Two photons travel along two waveguides, one in each, and reach a coupler at the same time. A detector waits at each output. The coupler is balanced: a photon sent in alone leaves by either output with probability 1/2. If the two photons chose their outputs independently, the detectors would fire together in half of the trials. For identical photons they do not fire together at all. The question is how two possible events, each with a non-zero amplitude, add up to an event that never happens, and what the photons and the coupler must satisfy for this to be so.

Lengths are given in micrometres and times in picoseconds, since atomic units are unnatural for waveguides.

## 1. One photon in a directional coupler

Take two identical parallel guides, close enough for light to leak from one to the other. Let \(a^\dagger\) and \(b^\dagger\) create a photon in the first and the second guide. By symmetry, the modes that travel without changing shape are the even and odd supermodes,
\[
e^\dagger=\frac{a^\dagger+b^\dagger}{\sqrt2},\qquad o^\dagger=\frac{a^\dagger-b^\dagger}{\sqrt2}.
\]
Their propagation constants are written \(\beta+\kappa\) and \(\beta-\kappa\), which defines the coupling \(\kappa\). Fields propagate as \(e^{+i\beta z}\). There is no loss or reflection, and the coupling acts over a length \(L\) with sharp ends.

An arrow will mean that the state created by the operator on the left at the input has become, at the output, the state created by the expression on the right. For the supermodes,
\[
e^\dagger\to e^{i(\beta+\kappa)L}e^\dagger,\qquad o^\dagger\to e^{i(\beta-\kappa)L}o^\dagger .
\]
Since \(a^\dagger=(e^\dagger+o^\dagger)/\sqrt2\), with \(\theta=\kappa L\),
\[
a^\dagger\to \frac{e^{i\beta L}}{\sqrt2}\left(e^{i\theta}e^\dagger+e^{-i\theta}o^\dagger\right)
=e^{i\beta L}\left[\frac{e^{i\theta}+e^{-i\theta}}{2}\,a^\dagger+\frac{e^{i\theta}-e^{-i\theta}}{2}\,b^\dagger\right].
\]
The factor \(e^{i\beta L}\) is the same whichever way the photon leaves. It drops out of all probabilities below and is omitted. The two brackets are \(\cos\theta\) and \(i\sin\theta\), and exchanging the guides gives the second rule:
\[
a^\dagger\to\cos\theta\,a^\dagger+i\sin\theta\,b^\dagger,\qquad
b^\dagger\to i\sin\theta\,a^\dagger+\cos\theta\,b^\dagger. \tag{1}
\]
The factor \(i\) on crossing comes from the difference of two opposite phases. In this coupler it supplies the minus sign needed for the cancellation in Section 2.

**Limits.** At \(\theta=0\) the photon stays where it is. At \(\theta=\pi/2\) it has crossed completely. Halfway, at \(\theta=\pi/4\), both probabilities are 1/2, so the shortest balanced coupler has \(L=\pi/(4\kappa)\).

**Numbers.** Choose a model coupler with supermode indices 2.45 and 2.40 at a wavelength \(\lambda=1.550\) µm. The propagation constants are \(2\pi n/\lambda\) and differ by \(2\kappa\), so
\[
\kappa=\frac{\pi(n_{\rm e}-n_{\rm o})}{\lambda}=\frac{\pi\times0.05}{1.550\ \text{µm}}=0.1013\ \text{rad/µm},
\qquad L=\frac{\pi}{4\kappa}=7.75\ \text{µm}.
\]

## 2. Two identical photons

Now put one photon in each guide. "Identical" means that each is in a pure state, and that the two states agree in polarization and in spectral amplitude, including its phase, which also fixes the arrival time; the guide is their sole difference. The input is \(a^\dagger b^\dagger|0\rangle=|1,1\rangle\). The coupler is linear and photons do not act on each other in it, so each creation operator is replaced by rule (1):
\[
a^\dagger b^\dagger\to(\cos\theta\,a^\dagger+i\sin\theta\,b^\dagger)(i\sin\theta\,a^\dagger+\cos\theta\,b^\dagger).
\]
Multiplying out gives four terms:
\[
i\sin\theta\cos\theta\,(a^\dagger)^2+\cos^2\theta\,a^\dagger b^\dagger+(i\sin\theta)^2\,b^\dagger a^\dagger+i\sin\theta\cos\theta\,(b^\dagger)^2 .
\]
The second term is the history in which both photons stay in their guides. The third is the history in which both cross. Because \(a^\dagger\) and \(b^\dagger\) commute, \(b^\dagger a^\dagger|0\rangle\) and \(a^\dagger b^\dagger|0\rangle\) are the same state. The two histories end in one final state, so their amplitudes must be added before squaring:
\[
A=\cos^2\theta+(i\sin\theta)^2=\cos^2\theta-\sin^2\theta=\cos2\theta .
\]
For the other terms, \((a^\dagger)^2|0\rangle=\sqrt2\,|2,0\rangle\), and \(\sqrt2\sin\theta\cos\theta=\sin2\theta/\sqrt2\). The output state is
\[
|\psi\rangle=\cos2\theta\,|1,1\rangle+\frac{i\sin2\theta}{\sqrt2}\bigl(|2,0\rangle+|0,2\rangle\bigr). \tag{2}
\]
Its norm is \(\cos^22\theta+2\times\tfrac12\sin^22\theta=1\), as it must be.

**Limits.** At \(\theta=0\) the state is unchanged. At \(\theta=\pi/2\) it is \(-|1,1\rangle\): both photons have crossed, and a coincidence is again certain. Between these limits \(\cos2\theta\) changes sign, so it must pass through zero. It does so at balance, \(\theta=\pi/4\), where
\[
A=\tfrac12-\tfrac12=0,\qquad |\psi\rangle=\frac{i}{\sqrt2}\bigl(|2,0\rangle+|0,2\rangle\bigr).
\]
This is the Hong-Ou-Mandel effect. The cancellation is an identity, not an approximation: a symbolic evaluation of the two-photon evolution returns zero, and in floating-point arithmetic the two amplitudes leave a rounding residue of \(2\times10^{-16}\).

The missing coincidences reappear as pairs. If the photons could be told apart, both would leave by the first output with probability \(\tfrac12\times\tfrac12=\tfrac14\). For identical photons the amplitude \(i/2\) is multiplied by \(\sqrt2\), and the probability becomes 1/2. This doubling at each of the two outputs accounts for the whole probability 1/2 taken from the coincidences.

## 3. Any lossless coupler

The result so far rests on the factor \(i\) in one kind of coupler. A different device may have other phases, so let the amplitudes be general. A photon entering guide \(k\) leaves in guide \(i\) with amplitude \(U_{ik}\):
\[
a_k^\dagger\to U_{1k}a_1^\dagger+U_{2k}a_2^\dagger .
\]
Collecting the terms with one photon in each output,
\[
A=U_{11}U_{22}+U_{12}U_{21}. \tag{3}
\]

If nothing is lost, a single photon in any superposition \(v\) of the inputs must leave with total probability one: \(v^\dagger U^\dagger Uv=v^\dagger v\) for every \(v\). This requires \(U^\dagger U=1\), so \(U^{-1}=U^\dagger\). Write \(D=\det U\), with \(|D|=1\). The inverse of a two-by-two matrix then gives
\[
\frac1D\begin{pmatrix}U_{22}&-U_{12}\\-U_{21}&U_{11}\end{pmatrix}
=\begin{pmatrix}U_{11}^*&U_{21}^*\\U_{12}^*&U_{22}^*\end{pmatrix}.
\]
The two entries of the first column read
\[
U_{22}=D\,U_{11}^*,\qquad U_{21}=-D\,U_{12}^* .
\]
With \(T=|U_{11}|^2\) and \(R=|U_{12}|^2\), where \(T+R=1\), the two histories have amplitudes
\[
U_{11}U_{22}=D\,T,\qquad U_{12}U_{21}=-D\,R, \tag{4}
\]
and therefore
\[
A=D\,(T-R),\qquad P_{\rm c}=|A|^2=(T-R)^2 .
\]
Conservation of probability forces the two histories to have opposite phases. Balance, \(T=R=\tfrac12\), makes them equal in size. Together these give \(A=0\) for every lossless balanced coupler, whatever its individual phases.

**Checks.** For the directional coupler \(D=\cos^2\theta+\sin^2\theta=1\) and \(T-R=\cos2\theta\), which agrees with Section 2. A coupler with real amplitudes \(U_{11}=U_{12}=U_{21}=1/\sqrt2\) and \(U_{22}=-1/\sqrt2\) has no factor \(i\) anywhere, yet \(A=-\tfrac12+\tfrac12=0\).

Extra phases in the guides do no harm either, provided they are constant over the spectra of the photons; a phase in one input guide that varies with frequency, such as a delay or dispersion, changes that photon's packet and falls under Sections 5 and 6. Each history uses both inputs and both outputs once, so a phase added to any one guide multiplies both terms of (3) by the same factor. This differs from an interferometer for one photon, where the relative phase of the two arms decides the output.

**A coupler made 5 % too long.** Now \(2\theta=1.05\times\pi/2\), and
\[
P_{\rm c}=\cos^2\!\left(\frac{\pi}{2}+0.05\,\frac{\pi}{2}\right)=\sin^2(0.07854)=0.0062 .
\]
The splitting is \(T=0.461\), \(R=0.539\). The error enters squared, because the amplitude passes through zero linearly: for the shortest balanced coupler, a relative length error \(\epsilon\) gives \(P_{\rm c}\approx(\pi\epsilon/2)^2\) when \(\epsilon\) is small.

## 4. What happens if the coupler has loss

To see that losslessness is a real condition, consider a device that passes the even supermode and sends the odd one completely into a third, undetected mode \(l\). Then \(e^\dagger\to e^\dagger\) and \(o^\dagger\to l^\dagger\), so
\[
a^\dagger\to\frac{e^\dagger+l^\dagger}{\sqrt2},\qquad b^\dagger\to\frac{e^\dagger-l^\dagger}{\sqrt2}.
\]
Since \(e^\dagger=(a^\dagger+b^\dagger)/\sqrt2\), a photon from either input reaches either output with amplitude \(+\tfrac12\). The device splits evenly, but a single photon sent into either guide is lost with probability 1/2. For two photons the cross terms \(\pm e^\dagger l^\dagger\) cancel:
\[
a^\dagger b^\dagger\to\tfrac12\left[(e^\dagger)^2-(l^\dagger)^2\right],\qquad
\tfrac12(e^\dagger)^2=\tfrac14\left[(a^\dagger)^2+2a^\dagger b^\dagger+(b^\dagger)^2\right].
\]
The coincidence amplitude is \(\tfrac12\), in agreement with (3): \(\tfrac12\cdot\tfrac12+\tfrac12\cdot\tfrac12\). Hence \(P_{\rm c}=\tfrac14\). Distinguishable photons would give \(\tfrac1{16}+\tfrac1{16}=\tfrac18\). Here interference doubles the coincidences instead of removing them. Even splitting alone is therefore not enough; the relative phase of the two histories matters, and with loss it is no longer fixed by (4).

Not all loss is harmful in this way. If all four amplitudes of a balanced lossless coupler shrink by a common factor \(\eta\), both terms of (3) shrink by \(\eta^2\), and their sum remains zero. Fewer pairs are then detected, but no coincidences appear.

## 5. Photons that are partly distinguishable

Return to a lossless coupler and let the photons have different spectral amplitudes, \(\varphi(\omega)\) in the first guide and \(\xi(\omega)\) in the second. Both are normalized, \(\int|\varphi|^2d\omega=\int|\xi|^2d\omega=1\), and \(U\) is taken as constant over the spectra. The input is
\[
\iint d\omega_1d\omega_2\,\varphi(\omega_1)\xi(\omega_2)\,a^\dagger(\omega_1)b^\dagger(\omega_2)|0\rangle .
\]
If both photons stay, the operators are unchanged and the factor is \(U_{11}U_{22}\). If both cross, the factor is \(U_{12}U_{21}\) and the operators become \(b^\dagger(\omega_1)a^\dagger(\omega_2)\). Exchanging the names \(\omega_1\) and \(\omega_2\) in this second integral brings it to the same form as the first. The joint amplitude for frequency \(\omega_1\) in the first output and \(\omega_2\) in the second is therefore
\[
\Psi(\omega_1,\omega_2)=U_{11}U_{22}\,\varphi(\omega_1)\xi(\omega_2)+U_{12}U_{21}\,\xi(\omega_1)\varphi(\omega_2).
\]
The detectors register a photon of any frequency, so \(P_{\rm c}=\iint|\Psi|^2d\omega_1d\omega_2\). The squared terms give \(T^2\) and \(R^2\). The cross term contains the overlap \(s=\int\varphi^*\xi\,d\omega\) once from \(\omega_1\) and its conjugate once from \(\omega_2\):
\[
2\,{\rm Re}\left[(U_{11}U_{22})^*(U_{12}U_{21})\,s\,s^*\right]=2\,{\rm Re}\left[(D^*T)(-D R)\right]|s|^2=-2TR|s|^2 ,
\]
where (4) and \(|D|=1\) were used. The result is
\[
P_{\rm c}=T^2+R^2-2TR\,|s|^2. \tag{5}
\]

**Limits.** For \(|s|=1\) this is \((T-R)^2\), as in Section 3. For \(s=0\) it is \(T^2+R^2\), the sum of two probabilities, as for independent particles. At balance
\[
P_{\rm c}=\tfrac12\left(1-|s|^2\right),
\]
which runs from 0 to 1/2. With \(s=0\) the two histories leave the outputs in orthogonal spectral states. Nobody has to measure the spectra for the interference to vanish; it is enough that the final states are orthogonal. If they differ but still overlap, the interference is only weakened.

If the packets vary from trial to trial, (5) holds in each trial and \(|s|^2\) is replaced by its average. Perfect agreement on average is thus not sufficient: for photons prepared independently, the packets must agree in every trial for \(P_{\rm c}\) to vanish. Pairs that are correlated in frequency have a joint amplitude \(f(\omega_1,\omega_2)\) that need not be a product. The same steps give \(\Psi=U_{11}U_{22}f(\omega_1,\omega_2)+U_{12}U_{21}f(\omega_2,\omega_1)\), which vanishes at balance when \(f\) is symmetric, even if each photon alone is in a mixed state.

## 6. Delaying one photon

The overlap can be varied by letting one photon arrive later by \(\tau\). With time dependence \(e^{-i\omega t}\), the delayed packet is \(\xi(\omega)=\varphi(\omega)e^{i\omega\tau}\). Let the spectral density \(|\varphi|^2\) be a Gaussian with mean \(\omega_0\) and standard deviation \(\sigma\). With \(\delta=\omega-\omega_0\),
\[
s=e^{i\omega_0\tau}\int\frac{d\delta}{\sqrt{2\pi}\,\sigma}\,e^{-\delta^2/2\sigma^2+i\delta\tau}.
\]
Completing the square,
\[
-\frac{\delta^2}{2\sigma^2}+i\delta\tau=-\frac{(\delta-i\sigma^2\tau)^2}{2\sigma^2}-\frac{\sigma^2\tau^2}{2}.
\]
The shifted Gaussian still integrates to one, so \(s=e^{i\omega_0\tau}e^{-\sigma^2\tau^2/2}\). At balance
\[
P_{\rm c}(\tau)=\tfrac12\left(1-e^{-\sigma^2\tau^2}\right). \tag{6}
\]
The rapid phase \(\omega_0\tau\) has disappeared from \(|s|^2\). The dip has no optical fringes, and its width is set by the bandwidth.

**Numbers.** Let each photon have a full width at half maximum of \(\Delta\lambda=1.0\) nm. In angular frequency this is \(2\pi c\,\Delta\lambda/\lambda^2=0.784\) rad/ps. For a Gaussian the full width is \(2\sqrt{2\ln2}\,\sigma\), so
\[
\sigma=\frac{0.784}{2.355}\ \text{rad/ps}=0.333\ \text{rad/ps}.
\]
After a delay of 2 ps, \(\sigma^2\tau^2=0.443\) and \(P_{\rm c}=\tfrac12(1-0.642)=0.179\). At 5 ps it has risen to 0.469, and at 10 ps it is 0.500 to three digits. Half depth, \(P_{\rm c}=\tfrac14\), requires \(e^{-\sigma^2\tau^2}=\tfrac12\):
\[
\tau_{1/2}=\frac{\sqrt{\ln2}}{\sigma}=\frac{0.8326}{0.333\ \text{rad/ps}}=2.50\ \text{ps}.
\]
The full width of the dip is 5.0 ps. This holds for independent photons. For a pair with strictly anticorrelated frequencies, \(\delta_2=-\delta_1\), and the same single-photon spectrum, the cross term is the average of \(e^{2i\delta\tau}\), which is \(e^{-2\sigma^2\tau^2}\), and the dip is narrower by \(\sqrt2\), about 3.5 ps. In a delay guide of group index \(n_{\rm g}=4.0\), the half-depth delay corresponds to an extra length \(c\tau_{1/2}/n_{\rm g}=187\) µm. For the same delay in free space the carrier phase \(\omega_0\tau\) is about 3000 rad; in the guide it is set by the phase index instead. In neither case does this phase affect the coincidences.

For the coupler that is 5 % too long, (5) gives a floor of 0.0062 at zero delay and a plateau \(T^2+R^2=0.503\) at large delay. The visibility, the depth of the dip relative to the plateau, is
\[
V=\frac{2TR}{T^2+R^2}=\frac{0.497}{0.503}=0.988 .
\]

## 7. How flat the coupler must be

One assumption remains: \(U\) was constant over the spectrum. Let \(\theta\) depend on frequency, with identical photons and no delay. Both photons stay with factor \(\cos\theta(\omega_1)\cos\theta(\omega_2)\), and both cross with factor \(i\sin\theta(\omega_1)\,i\sin\theta(\omega_2)\). The spectral amplitude \(\varphi(\omega_1)\varphi(\omega_2)\) is unchanged by exchanging the frequencies, so
\[
\Psi=\varphi(\omega_1)\varphi(\omega_2)\cos\left[\theta(\omega_1)+\theta(\omega_2)\right].
\]
If the index difference does not vary with frequency, \(\kappa=\omega(n_{\rm e}-n_{\rm o})/2c\) is proportional to \(\omega\). For a coupler balanced at \(\omega_0\), then, \(\theta=(\pi/4)\,\omega/\omega_0\), and
\[
\cos\left[\frac\pi2+\frac{\pi}{4}\frac{\delta_1+\delta_2}{\omega_0}\right]\approx-\frac\pi4\,\frac{\delta_1+\delta_2}{\omega_0}.
\]
The two frequencies are independent, each with variance \(\sigma^2\), so \((\delta_1+\delta_2)^2\) averages to \(2\sigma^2\). To leading order in the bandwidth,
\[
P_{\rm c}\approx\frac{\pi^2}{16}\,\frac{2\sigma^2}{\omega_0^2}=\frac{\pi^2}{8}\left(\frac{\sigma}{\omega_0}\right)^2 .
\]

**Limit and size.** The residue vanishes as \(\sigma\to0\), where the flat coupler is recovered. Here \(\omega_0=1215\) rad/ps and \(\sigma/\omega_0=2.74\times10^{-4}\), which gives \(P_{\rm c}=9.3\times10^{-8}\). In this model the 5 % length error matters far more than the bandwidth. A coupler whose index difference changes with frequency has another slope \(\theta'=d\theta/d\omega\) at \(\omega_0\), and the same steps give \(P_{\rm c}\approx2\sigma^2\theta'^2\) to leading order; where \(\theta'\) vanishes, the curvature of \(\theta\) sets the residue. In strongly guiding evanescent couplers the index difference falls quickly with frequency, so the slope is negative and can be several times larger in size than in this model. A slope five times larger gives 25 times the residue, about \(2\times10^{-6}\), still far below 0.0062. The coincidence amplitude is then exactly zero for frequency pairs with \(\theta(\omega_1)+\theta(\omega_2)=\pi/2\), and for the whole packet if \(\theta=\pi/4\) at every frequency it contains. The numerical output below lists the values used here.

## Numbers as computed

```
wavelength: 1550 nm
supermode indices even, odd: 2.45, 2.40
group index: 4.0
spectral FWHM: 1.0 nm
coupling kappa: 0.10134 rad/um
balanced length: 7.750 um
single-photon stay probability: 0.5000
amplitude, both stay: +0.5000
amplitude, both cross: -0.5000
size of their sum (rounding only): 2.2e-16
symbolic coincidence amplitude: 0
probability of |2,0>: 0.5000
probability of |0,2>: 0.5000
lossy coupler, coincidence amplitude: 0.5000
lossy coupler, P_c identical photons: 0.2500
lossy coupler, P_c distinguishable: 0.1250
central angular frequency: 1215.26 rad/ps
FWHM in angular frequency: 0.7840 rad/ps
sigma: 0.3330 rad/ps
P_c at delay 0 ps: 0.0000
P_c at delay 1 ps: 0.0525
P_c at delay 2 ps: 0.1791
P_c at delay 3 ps: 0.3156
P_c at delay 5 ps: 0.4687
P_c at delay 10 ps: 0.5000
delay at half depth: 2.501 ps
full width of dip at half depth: 5.001 ps
guide length for half-depth delay: 187.4 um
P_c left by finite bandwidth: 9.26e-08
length error: 5 %
too long: T = 0.4608, R = 0.5392
too long: P_c identical photons: 0.00616
too long: P_c at large delay: 0.50308
too long: visibility: 0.9878
```
